# Slopes and corners on a sputtered pit wall

A vertical ion beam brings $J$ ions per unit time and per unit horizontal area. The surface height is $h(x,t)$, uniform in the third direction, with slope $p=h_x\ge 0$. The angle between beam and surface normal is then $\theta=\arctan p$.

Premises: each ion removes $Y(\theta)$ atoms from a solid of atomic density $N$; $Y$ depends on the local angle alone; nothing is redeposited; reflected ions remove nothing.

**Predict:** does the height equation need an extra factor $\cos\theta$?

No. Both the ion flux and the height loss are counted per horizontal area, so

$$h_t=-R(p),\qquad R(p)=\frac{J}{N}\,Y(\arctan p).$$

## The general statement

Where $h$ is smooth, differentiate with respect to $x$:

$$p_t+R'(p)\,p_x=0 .$$

Along a path with $dx/dt=R'(p)$ the slope therefore stays constant. **A given slope travels horizontally at $R'(p)$.**

Now let two flat facets with slopes $p_1\neq p_2$ meet at a corner $x_c(t)$.

**Predict:** what must the two facets share at the corner?

They share the height, at all times. Following the corner at speed $s=dx_c/dt$, the height changes at the rate $-R(p_1)+s\,p_1$ on one side and $-R(p_2)+s\,p_2$ on the other. Equating them gives

$$s=\frac{R(p_2)-R(p_1)}{p_2-p_1}=\frac{1}{p_2-p_1}\int_{p_1}^{p_2}R'(p)\,dp .$$

**The corner speed is the average of the slope speeds between the two facets.**

## The smallest model: one wall, one flat top

Take a yield quadratic in slope, for $0\le p\le P$:

$$Y=Y_0(1+b\tan^2\theta),\qquad R(p)=v_0(1+bp^2),\qquad v_0=\frac{JY_0}{N},\quad b>0.$$

The wall has slope $P$ and extends indefinitely to the left; the flat top lies to the right. At $t=0$ a rounded rim of width $w$ joins them:

$$p(x,0)=\begin{cases}P, & x<0\\ P(1-x/w), & 0\le x\le w\\ 0, & x>w.\end{cases}$$

The height of the top is zero at $t=0$.

**Predict:** does the rim widen or sharpen?

The slope speed is $R'(p)=2v_0bp$. The wall end of the rim moves right at $u=2v_0bP$, while the top end stays at $x=w$. The rim sharpens. A slope that starts at $\xi$ is found at $x=\xi+ut(1-\xi/w)$; solving for $\xi$ gives, for $ut\le x\le w$,

$$p=\frac{P(w-x)}{w-ut},\qquad h=-v_0t-\frac{P(w-x)^2}{2(w-ut)} .$$

The rim width $w-ut$ reaches zero at

$$t_*=\frac{w}{2v_0bP}.$$

From then on, the wall and the top meet at a corner. Their heights are

$$h_{\rm wall}=Px-\frac{Pw}{2}-v_0(1+bP^2)t,\qquad h_{\rm top}=-v_0t .$$

**Predict:** where do they cross?

Setting the heights equal gives

$$x_c=\frac w2+v_0bP\,t,\qquad t\ge t_* .$$

At $t_*$ this is $x_c=w$, where the rim closed. The corner speed $v_0bP$ is half the wall's slope speed.

## Numbers

Consider a model silicon target under 30 keV Ga⁺. The beam energy enters through the yield, whose parameters are assumed: $Y_0=$ 2.5 and $b=$ 0.4. The atomic density is also assumed, $N=$ 5 × 10²² cm⁻³. The chosen conditions are $J=$ 10¹⁶ cm⁻² s⁻¹, $P=$ 1.5 and $w=$ 30 nm.

| Quantity | Value |
|---|---|
| Erosion rate of the top, $R(0)$ | 5 nm/s |
| Vertical erosion rate of the wall, $R(P)$ | 9.50 nm/s |
| Slope speed on the wall, $R'(P)$ | 6 nm/s |
| Time at which the rim becomes a corner, $t_*$ | 5 s |
| Corner speed from the crossing, $v_0bP$ | 3 nm/s |
| Corner speed from the general formula | 3 nm/s |
| Corner position at $t=$ 10 s | 45 nm |

The last two speeds agree: the explicit crossing reproduces the general statement.

## Reverse the order

At the foot of a wall, the flat floor is on the left and slope $P$ on the right. Start with a rounded foot whose slope rises linearly from 0 at $x=0$ to $P$ at $x=w$.

**Predict:** will it become a corner?

The floor end stays still and the wall end moves right at $u$, so for $0\le x\le w+ut$

$$p=\frac{Px}{w+ut}.$$

The foot widens. With the same parameters its width after 10 s is 90 nm. Letting $w\to0$ at fixed $t>0$ leaves a width $ut$: a sharp foot, taken as the limit of rounded ones, opens into a curve. The corner formula gives the speed of a corner that is present; the order of the slope speeds decides whether this model forms one. At the rim the faster slopes lie behind the slower ones and close up; at the foot they lie ahead and spread out.